# Attractive and Repulsive Exciton Polarons from a One-Pair Ansatz

## One electron and one exciton

Take an exciton of mass $M$ and a single electron of mass $m$ in a large area $A$. They attract through a contact potential $v<0$ that binds them into a trion with binding energy $E_T$. Let $\mu=mM/(m+M)$, $\epsilon_k=\hbar^2k^2/2\mu$ and $\rho=\mu/2\pi\hbar^2$, so that $\sum_k\to A\rho\int d\epsilon$. The relative wave function obeys

$$(-E_T-\epsilon_k)\psi_k=\frac vA\sum_{k'}\psi_{k'}\equiv-N,\qquad \psi_k=\frac{N}{E_T+\epsilon_k}.$$

Normalization requires $N^2A\rho\int_0^\infty d\epsilon/(E_T+\epsilon)^2=N^2A\rho/E_T=1$, hence $N^2=E_T/(A\rho)$.

Light creates an exciton at rest beside a slow electron. This state contains the trion with probability $|\psi_0|^2=N^2/E_T^2=1/(A\rho E_T)$. If $nA$ electrons act independently, the fraction of the exciton's oscillator strength found near $-E_T$ is

$$W_{\rm att}=\frac{n}{\rho E_T}=\frac{2\pi\hbar^2n}{\mu E_T}.\tag{1}$$

This count does not say how the weight is divided within a Fermi sea, nor where the other line lies.

## Model and ansatz

The sea has one spin-valley species of density $n=k_F^2/4\pi$, so $E_F=\hbar^2k_F^2/2m=2\pi\hbar^2n/m$. Define

$$r=\frac mM,\quad b=1+r=\frac m\mu,\quad a=\frac1b,\quad \lambda=\frac{E_T}{E_F},\quad L=\ln\lambda.$$

Then $n/\rho=bE_F$, and (1) reads $W_{\rm att}=b/\lambda$. The exciton is rigid, the electrons do not repel one another, and the temperature is zero. Energies $E$ are measured from the bare exciton above the undisturbed sea. The contact potential needs a cutoff $\Lambda\gg E_T$ on $\epsilon_k$. The trion condition fixes it:

$$\frac1v=-\frac1A\sum_k\frac1{E_T+\epsilon_k}=-\rho\ln\frac{\Lambda}{E_T}.\tag{2}$$

The one-pair (Chevy) ansatz, with $k>k_F$ and $q<k_F$, is

$$|\Psi\rangle=\phi_0x_0^\dagger|FS\rangle+\sum_{kq}\phi_{kq}x^\dagger_{q-k}e_k^\dagger e_q|FS\rangle .$$

Light couples to $x_0^\dagger|FS\rangle$, so a normalized state has oscillator strength $f/f_0=|\phi_0|^2$, where $f_0$ is that of the bare exciton.

## First derivation: eliminating the pairs

A pair costs $D_{kq}=\hbar^2|q-k|^2/2M+\hbar^2(k^2-q^2)/2m$. Projecting the Schrödinger equation gives

$$E\phi_0=nv\phi_0+\frac vA\sum_{kq}\phi_{kq},$$

$$(E-D_{kq})\phi_{kq}=\frac vA\Big(\phi_0+\sum_{k'}\phi_{k'q}-\sum_{q'}\phi_{kq'}\Big)+nv\phi_{kq}.$$

The minus sign comes from moving a hole instead of an electron. The sum over $q'$ is an operator with eigenvalues between $0$ and $nA$. The last two terms together therefore have eigenvalues between $nv$ and $0$. By (2), $v$ vanishes as $1/\ln\Lambda$, so they drop out in the contact limit.

With $F_q=(v/A)(\phi_0+\sum_k\phi_{kq})$, the second equation becomes $\phi_{kq}=F_q/(E-D_{kq})$. Inserting this in the definition of $F_q$ gives $F_q=T_q\phi_0/A$, where

$$\frac1{T_q(E)}=\frac1v-\frac1A\sum_{k>k_F}\frac1{E-D_{kq}}.$$

The first equation is $E\phi_0=\sum_qF_q$, that is

$$E=\Sigma(E)=\frac1A\sum_{q<k_F}T_q(E).\tag{3}$$

The pair probability is $\sum|\phi_{kq}|^2=\phi_0^2A^{-2}\sum_{kq}T_q^2/(E-D_{kq})^2=-\Sigma'(E)\phi_0^2$, because $T_q'=-T_q^2(1/T_q)'$. An isolated state thus has residue $Z=\phi_0^2=1/(1-\Sigma')$.

**The momentum integral.** Put $x=E/E_F$, $u=q^2/k_F^2$ and $t=k^2/k_F^2$. Then

$$\frac{D_{kq}-E}{E_F}=B-2r\sqrt{ut}\cos\theta,\qquad B=bt-x-(1-r)u.$$

Below the pair continuum the angular average of the inverse is $1/\sqrt{R}$, with $R(t)=B^2-4r^2ut$. Since $R$ is quadratic in $t$ with leading coefficient $b^2$,

$$\int\frac{dt}{\sqrt R}=\frac1b\ln\Big(\sqrt R+B-\frac{2r^2u}{b}\Big).$$

The measure is $A^{-1}\sum_k\to n\int dt$, and $n/E_F=\rho b$. At the upper limit $bt=\Lambda/E_F$ the logarithm is $\ln(2\Lambda/E_F)$. The cutoff cancels against (2):

$$\frac1{T_q}=\rho(L+c),\qquad c=\ln\frac2S,\qquad S=p-\frac{2r^2u}b+\sqrt{p^2-4r^2u},$$

where $p=b-x-(1-r)u$. The sum over holes is $n\int_0^1du$, so

$$\frac{\Sigma}{E_F}=b\int_0^1\frac{du}{L+c(x,u)}.\tag{4}$$

Inside the continuum one takes $x+i0$.

**Attractive branch.** Near $-E_T$, $p$ is large and $S/2\simeq p-r^2u/b=b-x-au$. Writing $E=-E_T+E_F(b+y)$ gives $b-x=\lambda-y$, and

$$L+c=-\ln\Big(1-\frac{y+au}\lambda\Big)\simeq\frac{y+au}{\lambda}.$$

To leading order $E=\Sigma$ becomes $-E_T=bE_T\int_0^1du/(y+au)$. Hence $b^2\ln[(y+a)/y]=-1$, with the solution

$$y=-\frac a{1-\exp(-a^2)},\qquad E_{\rm att}=-E_T+E_F\Big[b-\frac a{1-\exp(-a^2)}\Big].\tag{5}$$

The derivative is $\Sigma'=-b\lambda\int du/(y+au)^2=-b\lambda/[y(y+a)]$, which is large. Therefore

$$Z_{\rm att}\simeq\frac{a\,y(y+a)}\lambda=\frac{E_F}{E_T}\,\frac{a^3}{4\sinh^2(a^2/2)}.\tag{6}$$

The pole does not hold all the weight near $-E_T$. For $-a<y<0$ the denominator $y+au$ vanishes for some hole momentum, which gives a continuum of a trion plus a hole. To count both, integrate $1/(E-\Sigma)$ around this region. There it equals $-E_T^{-1}[1+b\int du/(y+au)]^{-1}$, which tends to $-E_T^{-1}(1-b/y)$ far from the band. The $1/y$ term, with $dE=E_Fdy$, gives $W_{\rm att}=bE_F/E_T$, in agreement with (1). The pole's share is $a^4/[4\sinh^2(a^2/2)]$.

For a light exciton, $a\to0$, the share tends to one. For a static one, $a=1$, it is 0.92. Within this ansatz $(m/\mu)E_F/E_T$ is thus the strength of the whole low-energy feature, slightly more than the residue of its sharp line. This division between line and continuum belongs to the ansatz; for a static exciton it does not survive further pairs, as shown below.

**Repulsive branch.** Near $E=0$ and for $L\gg1$, (4) expands as $(b/L)(1-C/L)$ with $C=\int_0^1c(0,u)\,du$. Since $x\sim b/L$, the energy dependence of $c$ enters only at order $1/L^3$ (for a static exciton, $\ln L/L^3$). To evaluate $C$, let $\kappa=(1-r)/b$, $P=\sqrt{1-\kappa^2u}$ and $s=\sqrt{1-u}$. At $x=0$ the root in $S$ is $bPs$, and $S=\tfrac b2(P+s)^2$. So

$$C=\ln\frac4b-2\int_0^1\ln(P+s)\,du.$$

Differentiating and using $P^2-s^2=(1-\kappa^2)u$ gives $u\,\partial_u\ln(P+s)=\tfrac12-1/(2Ps)$. Integration by parts then yields

$$\int_0^1\ln(P+s)\,du=\tfrac12\ln(1-\kappa^2)-\tfrac12+\tfrac12\int_0^1\frac{du}{Ps}.$$

With $s$ as variable the last integral is $(2/\kappa)\,{\rm artanh}\,\kappa=\kappa^{-1}\ln(1/r)$. Inserting $1-\kappa^2=4r/b^2$,

$$E_{\rm rep}\simeq\frac{bE_F}{L+C},\qquad C=1+\ln(1+r)-\frac{2r}{1-r}\ln\frac1r.\tag{7}$$

The residue follows from $\Sigma'\simeq-(b/L^2)\int\partial_xc\,du$:

$$Z_{\rm rep}\simeq1-\frac{bD}{L^2},\qquad D=\int_0^1\frac{du}{S}\Big(1+\frac p{\sqrt{p^2-4r^2u}}\Big)_{x=0}.\tag{8}$$

Between the trion-hole band and $E=0$, $\Sigma$ is positive while $E$ is negative, so no state lies there. By completeness the upper feature carries $W_{\rm rep}=1-W_{\rm att}$. The difference $W_{\rm rep}-Z_{\rm rep}$ sits in wings where the exciton shakes up a pair. For a static exciton $D=\int du/(1-u)$ diverges logarithmically, and (8) fails.

## Second derivation: trions first, then weak repulsion

**Attractive branch.** Start from states in which one electron $q$ has left the sea to form a trion. The trion carries momentum $q$ and kinetic energy $\hbar^2q^2/2(M+m)=(r/b)uE_F$. The hole contributes $-uE_F$. Their sum is $-auE_F$.

The trion must also avoid the filled states. Each of these removes about $1/E_T$ from the sum in (2), so the reduced binding energy $E_T'$ satisfies

$$(E_T-E_T')\sum_k\frac1{(E_T+\epsilon_k)^2}=\frac{nA}{E_T}.$$

The sum on the left is $A\rho/E_T$, hence $E_T-E_T'=n/\rho=bE_F$. The trion-hole energies are $E_q=-E_T+bE_F-auE_F$.

Each such state couples to $x_0^\dagger|FS\rangle$ by $\Omega=(v/A)\sum_k\psi_k=-N$, with $\Omega^2=E_T/(A\rho)$. The bare exciton lies $E_T$ higher. Second-order elimination leaves an attraction $-\Omega^2/E_T=-1/(A\rho)$ between all trion-hole states:

$$(E-E_q)\chi_q=-\frac1{A\rho}\sum_{q'}\chi_{q'}.$$

Dividing by $E-E_q=E_F(y+au)$ and summing over $q$ gives $1=-b\int du/(y+au)$, the condition that led to (5). The lowest state is a coherent superposition of trion-hole states, pushed below their band.

The exciton amplitude is $\phi_0=-(\Omega/E_T)\sum_q\chi_q$. Summing $|\phi_0|^2$ over all $nA$ orthonormal solutions gives $\Omega^2nA/E_T^2=b/\lambda$, which is (1). For the lowest solution $\chi_q\propto1/(y+au)$, so

$$\frac{|\sum\chi_q|^2}{\sum|\chi_q|^2}=nA\,\frac{(1/b)^2}{1/[y(y+a)]}=nA\,a^2y(y+a).$$

Multiplying by $\Omega^2/E_T^2$ gives $a\,y(y+a)/\lambda$, which is (6).

**Repulsive branch.** Replace $v$ by a coupling $G$ at the scale $E_F$:

$$\frac1G=\frac1v+J,\qquad J=\frac1A\sum_{\epsilon_k>E_F}\frac1{\epsilon_k}=\rho\ln\frac\Lambda{E_F},\qquad G=\frac1{\rho L}>0.$$

Slow electrons see a weak repulsion, although $v$ is attractive, because a bound state lies far below. Expand formally $v=G+G^2J+\dots$ and use second-order perturbation theory from $x_0^\dagger|FS\rangle$:

$$E=nv-\frac{v^2}{A^2}\sum_{kq}\frac1{D_{kq}}=nG-\frac{G^2}A\sum_q\Big[\frac1A\sum_{k>k_F}\frac1{D_{kq}}-J\Big].$$

The bracket equals $1/T_q(0)-1/G=\rho c(0,u)$, so $E=nG(1-C/L)$ with $nG=bE_F/L$. This is (7) to the order at which (7) holds. The lost probability is $(G/A)^2\sum1/D_{kq}^2$. From $\partial_E(1/T_q)=A^{-1}\sum_k(E-D_{kq})^{-2}=\rho\,\partial_xc/E_F$, it equals $nG^2\rho D/E_F=bD/L^2$, as in (8).

## What each derivation assumes

The first route assumes one pair at every energy. It then needs no small parameter, and (3) and (4) also give the broadening and finite-density corrections within that ansatz. The second route needs $E_F\ll E_T$ for the attractive branch and the stronger condition $L\gg1$ for the repulsive one. On the repulsive side it does not truncate the states: acting once on $x_0^\dagger|FS\rangle$, the interaction creates at most one pair. More pairs therefore do not change the second-order coefficients in (7) and (8). On the attractive side both routes keep a single hole, and that changes the energy at order $E_F$.

The static exciton measures this error, because its electrons are independent. If a level at energy $\epsilon$ moves down by $\delta/\pi$ level spacings, the level condition $1/v=A^{-1}\sum_k(\epsilon-\epsilon_k)^{-1}$ becomes $1/v=\rho[\ln(\epsilon/\Lambda)-\pi\cot\delta]$. With (2) this is $\pi\cot\delta=\ln(\epsilon/E_T)$. Filling the bound state and the shifted levels gives

$$E=-E_T-\int_0^{E_F}\frac{\delta(\epsilon)}\pi\,d\epsilon .$$

At $\lambda=15.66$, numerical integration gives $-E_T-0.77E_F$, against $-E_T-0.58E_F$ from one pair. The total attractive weight is the occupation of the bound state in the undisturbed sea, $\sum_{q<k_F}|\psi_q|^2=1/(1+\lambda)=0.060$, and one pair reproduces it. The residue of the sharp line is not reproduced: the exact ground state holds 0.33 of this weight for 10 electrons and 0.04 for 640, and its share vanishes in a large system (orthogonality catastrophe), whereas one pair gives about 0.92.

## Numbers for a doped monolayer

Take rough typical values for electron-doped monolayer MoSe$_2$ in hexagonal boron nitride: electron and hole masses of $0.6\,m_0$, $E_T=25$ meV, and $4\times10^{11}$ cm$^{-2}$ electrons shared by two valleys. Only the opposite valley is taken to bind, so $n=2\times10^{11}$ cm$^{-2}$. Then $r=0.5$, $b=1.5$, $E_F=1.60$ meV, $\lambda=15.7$ and $L=2.75$. "Full" below means (3) solved numerically with (4), and a numerical contour integral for $W_{\rm att}$. The repulsive line lies in the pair continuum, so its energy is taken from the real part of (3) and its residue from the slope of ${\rm Re}\,\Sigma$; the maximum of the spectrum lies slightly lower, at 0.70 meV in this example.

- Attractive energy: (5) gives $-25-0.358\times1.60=-25.57$ meV; full, $-25.64$ meV.
- Attractive weight: $1.5/15.7=0.096$; full, 0.091, of which the pole holds 0.090.
- Repulsive energy: $C=0.019$, so (7) gives $1.5\times1.596/2.77=0.86$ meV; full, 0.71 meV.
- Repulsive residue: $bD=2.47$, so (8) gives $1-2.47/2.75^2=0.67$; full, 0.83, with a further 0.08 in the wings.

The attractive laws, which need small $1/\lambda$, are good to about 5% in weight relative to the full solution. The repulsive laws need small $1/L$. Here (7) is 22% too high, so they serve as limits more than as working formulas. The full solution at other total densities, with the other parameters fixed, is:

| density (cm$^{-2}$) | splitting (meV) | $W_{\rm att}$ | $Z_{\rm rep}$ |
|---|---|---|---|
| $1\times10^{11}$ | 25.3 | 0.024 | 0.91 |
| $2\times10^{11}$ | 25.6 | 0.047 | 0.88 |
| $4\times10^{11}$ | 26.3 | 0.091 | 0.83 |
| $8\times10^{11}$ | 28.1 | 0.172 | 0.76 |

In this model the splitting tends to $E_T$ as the density vanishes, and the attractive weight grows almost linearly.

The table holds for a point exciton. A real exciton has a finite size. The terms of order $nv$ dropped in the contact limit then return, and for a size of 1 nm $n|v|$ exceeds the repulsive shift itself. The resulting line energies are not computed here. The attractive weight also changes strongly. Replace $v$ by $v\,g_kg_{k'}$ with $g_k=\exp(-k^2a_X^2/2)$ and $a_X=1$ nm, and keep $E_T$ fixed. The trion is then $\psi_k=Ng_k/(E_T+\epsilon_k)$, with $N$ set by normalization. The trion length is $\hbar/\sqrt{2\mu E_T}=1.95$ nm, and $|\psi_0|^2$ grows by $1/\int_0^\infty dz\,e^{-\sigma z}(1+z)^{-2}=1.52$, where $\sigma=(1/1.95)^2$. The linear low-density law then gives about 0.15 in place of 0.096; the one-pair equations with this form factor give 0.14 at the density of the example, in place of 0.091. Further pairs lower the attractive energy by 0.3 meV in the static case. At 4 K, $k_BT/E_F=0.22$, so the edges of the sea are already softened. Same-valley electrons block part of the exciton's own orbital. For a normalized orbital $\varphi\propto e^{-\rho_{eh}/a_X}$ of the electron-hole distance $\rho_{eh}$, the filled states hold a fraction $n|\int\varphi\,d^2\rho_{eh}|^2=8\pi na_X^2\approx5\%$ of its probability. The resulting change of $f_0$ is not computed here. With a permittivity of 4.5, the circle that holds one electron on average has a radius of $r_s\approx22$ effective Bohr radii. Electron repulsion is then strong, and the free Fermi sea is a crude background whose effect on the lines is not estimated here. The computed repulsive width of 0.10 meV contains pair creation alone, without radiative decay, phonons or disorder.
